# How Dense a k-Mesh Resolves a 1 nm Exciton in MoS2?: test program

```python
"""
Result under test: a uniform N x N k-mesh resolves an exciton envelope
exp(-r/a_X) with n points per inverse radius when
    N >= 4 pi n a_X / (sqrt(3) a),
about 115 for a_X = 1 nm, n = 5 and the MoS2 lattice constant a.
Also tested: what such a mesh does to the exciton binding energy.
Symbols: a lattice constant, b reciprocal vector length, dk mesh spacing,
r0 screening length of the layer, kappa dielectric constant of the
surroundings, mu reduced mass, W(q) = 2 pi C / (q (kappa + r0 q)) the
screened attraction, C = e^2/(4 pi eps0). Units: nm, eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.spatial.distance import cdist
from scipy.special import j0, kv, struve, y0

C = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9              # eV nm
H2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18            # eV nm^2

# rough MoS2-like inputs
a_lat, a_x, n_pts = 0.316, 1.0, 5
mu, r0, kappa, gap = 0.25, 4.0, 1.0, 2.5
kin = H2M / mu                                           # hbar^2/(2 mu)
k_cut = 6.0                                              # patch radius, 1/nm

# ---------- mesh geometry ----------
A = a_lat * np.array([[1.0, 0.0], [-0.5, np.sqrt(3) / 2]])
B = 2 * np.pi * np.linalg.inv(A).T                       # rows b1, b2
K = (B[0] + B[1]) / 3
b_formula = 4 * np.pi / (np.sqrt(3) * a_lat)


def mesh_spacing(N):
    """Smallest distance between mesh points, by search."""
    i, j = np.meshgrid(np.arange(-3, 4), np.arange(-3, 4))
    p = np.c_[i.ravel(), j.ravel()] @ B / N
    d = np.hypot(p[:, 0], p[:, 1])
    return d[d > 1e-12].min()


N_real = n_pts * a_x * b_formula
N_need = int(np.ceil(N_real))
N_K = 3 * int(np.ceil(N_real / 3))
assert mesh_spacing(N_need) <= 1 / (n_pts * a_x) < mesh_spacing(N_need - 1)
N_rms = int(np.ceil(N_real / np.sqrt(1.5)))

# ---------- envelope in k space ----------


def envelope_k(k):
    """Normalised-to-one-at-zero transform of exp(-r/a_x), by quadrature."""
    f = quad(lambda r: r * np.exp(-r / a_x) * j0(k * r), 0, 45 * a_x,
             limit=400)[0]
    return f / a_x**2


for k in (0.3, 1.0, 2.5):
    assert abs(envelope_k(k) - (1 + (k * a_x)**2)**-1.5) < 1e-7
half = brentq(lambda k: envelope_k(k)**2 - 0.5, 0.1, 2.0)
assert abs(half - np.sqrt(2**(1 / 3) - 1) / a_x) < 1e-6
r2 = (quad(lambda r: r**3 * np.exp(-2 * r / a_x), 0, 40 * a_x)[0]
      / quad(lambda r: r * np.exp(-2 * r / a_x), 0, 40 * a_x)[0])
assert abs(r2 - 1.5 * a_x**2) < 1e-7
KM = np.linalg.norm(K - (B[0] / 2))                      # K to nearest M
KM = min(KM, np.linalg.norm(K - B[1] / 2))


def weight_outside(k):
    return (1 + (k * a_x)**2)**-2


inside = quad(lambda k: k * envelope_k(k)**2, 0, 2.0)[0]
total = a_x**-2 / 4                                      # checked just below
total_num = quad(lambda k: k * (1 + (k * a_x)**2)**-3, 0, np.inf)[0]
assert abs(total_num - total) < 1e-8
assert abs(1 - inside / total - weight_outside(2.0)) < 1e-5

# ---------- norm error of a K-centred mesh ----------


def triangular(dk, radius):
    m = int(np.ceil(radius / (dk * np.sqrt(3) / 2))) + 2
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    q = dk * np.sqrt(i**2 + j**2 + i * j).ravel()
    return q[q <= radius]


def norm_error_formula(n):
    x = 4 * np.pi * n / np.sqrt(3)
    return 3 * x**2 * kv(2, x)


norm_err = {}
for n in (1, 2):
    dk = 1 / (n * a_x)
    q = triangular(dk, 60 / a_x)
    s = np.sum((1 + (q * a_x)**2)**-3) * dk**2 * np.sqrt(3) / 2
    norm_err[n] = s / (np.pi / 2 / a_x**2) - 1
    assert abs(norm_err[n] / norm_error_formula(n) - 1) < 0.03

# ---------- reference: real-space Gaussian basis ----------


def reference(kap):
    """Binding energies and rms radii of the 1s and 2s states."""
    al = np.geomspace(0.003, 100, 16)
    g = al[:, None] + al[None, :]
    norm = np.sqrt(2 * al / np.pi)
    nn = np.outer(norm, norm)
    S = nn * np.pi / g
    T = nn * kin * 4 * np.pi * np.outer(al, al) / g**2
    R2 = nn * np.pi / g**2
    s = np.linspace(-16, np.log(80), 4000)
    r = np.exp(s)
    x = kap * r / r0
    V = -np.pi * C / (2 * r0) * (struve(0, x) - y0(x))
    w = 2 * np.pi * r**2 * V * (s[1] - s[0])
    U = nn * (np.exp(-g[:, :, None] * r**2) @ w)
    e, c = eigh(T + U, S)
    rms = [np.sqrt(c[:, m] @ R2 @ c[:, m]) for m in (0, 1)]
    return -e[:2], rms


E_ref, rms_ref = reference(kappa)
E_env, rms_env = reference(4.0)

# ---------- exciton on the actual N x N mesh around K ----------


def lattice_band(k):
    """Two-band honeycomb pair energy above the gap, same mass at K."""
    t2 = kin * gap / (1.5 * a_lat**2)
    p = k + K
    f = 1 + np.exp(1j * p @ A[0]) + np.exp(1j * p @ (A[0] + A[1]))
    return np.sqrt(gap**2 + 4 * t2 * np.abs(f)**2) - gap


def parabolic(k):
    return kin * np.sum(k**2, axis=1)


th = np.linspace(0, 2 * np.pi, 12, endpoint=False)
ring = 0.02 * np.c_[np.cos(th), np.sin(th)]
assert np.allclose(lattice_band(ring), parabolic(ring), rtol=0.01)


def mesh_exciton(N, band):
    """Binding energy without the q=0 term, rms radius, patch points."""
    dk = mesh_spacing(N)
    m = int(np.ceil(k_cut / (dk * np.sqrt(3) / 2))) + 2
    c = int(round(N / 3))
    i, j = np.meshgrid(np.arange(c - m, c + m + 1),
                       np.arange(c - m, c + m + 1))
    k = np.c_[i.ravel(), j.ravel()] @ B / N - K
    k = k[np.sum(k**2, axis=1) <= k_cut**2]
    q = cdist(k, k)
    bi, bj = np.nonzero(np.abs(q - dk) < 0.1 * dk)
    np.fill_diagonal(q, np.inf)
    cell = dk**2 * np.sqrt(3) / 2
    H = -cell / (4 * np.pi**2) * 2 * np.pi * C / (q * (kappa + r0 * q))
    H[np.diag_indices(len(k))] = band(k)
    v0 = (1 + np.sum(k**2, axis=1))**-1.5
    e, v = eigsh(H, k=1, which='SA', v0=v0, tol=1e-9)
    v = v[:, 0]
    grad2 = 0.5 * np.sum((v[bi] - v[bj])**2) / (1.5 * dk**2)
    return -e[0], np.sqrt(grad2 / np.sum(v**2)), len(k)


def head_average(dk):
    """q=0 energy with W averaged over a disc of the mini-cell's area."""
    Q = dk * np.sqrt(np.sqrt(3) / 2 / np.pi)
    return C / r0 * np.log(1 + r0 * Q / kappa)


def head_lattice_sum(dk, width=3.0):
    """Integral of W minus its mesh sum without q=0, smooth cutoff."""
    integral = C * quad(lambda q: np.exp(-(q / width)**2)
                        / (kappa + r0 * q), 0, 6 * width)[0]
    q = triangular(dk, 6 * width)
    q = q[q > 1e-9]
    s = np.sum(np.exp(-(q / width)**2) / (q * (kappa + r0 * q)))
    return integral - dk**2 * np.sqrt(3) / 2 * C * s / (2 * np.pi)


# disc average against the integral over the true hexagonal mini-cell
dk5 = mesh_spacing(N_need)
hexagon = 12 * dblquad(lambda q, t: C / (2 * np.pi * (kappa + r0 * q)),
                       0, np.pi / 6, 0, lambda t: dk5 / 2 / np.cos(t))[0]
assert abs(hexagon / head_average(dk5) - 1) < 0.01

rows = []
for n in (1, 2, 3, 5):
    N = int(np.ceil(n * a_x * b_formula))
    dk = mesh_spacing(N)
    E0, rms, count = mesh_exciton(N, parabolic)
    rows.append((n, N, E0, E0 + head_average(dk), E0 + head_lattice_sum(dk)))
rms_mesh, count5 = rms, count
err_drop = rows[-1][2] - E_ref[0]
err_avg = rows[-1][3] - E_ref[0]
err_sum = rows[-1][4] - E_ref[0]
assert abs(err_sum) < 0.005            # patch cutoff costs about 0.4 meV
assert abs(err_avg) < 0.03
assert abs(err_avg) < abs(rows[1][3] - E_ref[0])
assert abs(err_drop) > 3 * abs(err_avg)
assert abs(rms_mesh / rms_ref[0] - 1) < 0.03

# mesh for a 10 meV error if the q=0 term is dropped, estimated from the
# disc average; this understates the error and puts N about a tenth too low
dk_10 = brentq(lambda d: head_average(d) - 0.010, 1e-4, 1.0)
N_10 = b_formula / dk_10

# neglected band shape
E_lat0, rms_lat, _ = mesh_exciton(N_need, lattice_band)
E_lat = E_lat0 + head_lattice_sum(dk5)


def N_from_rms(rms):
    return n_pts * b_formula * rms / np.sqrt(1.5)


print(f"lattice constant a = {a_lat:.3f} nm; decay length a_X = {a_x:.2f} nm")
print(f"reduced mass = {mu:.2f} m_e; r0 = {r0:.1f} nm; kappa = {kappa:.1f}")
print(f"transport gap = {gap:.1f} eV; patch radius = {k_cut:.1f} 1/nm")
print(f"C = {C:.4f} eV nm; hbar^2/(2 mu) = {kin:.4f} eV nm^2")
print(f"reciprocal vector length |b| = {b_formula:.3f} 1/nm")
print(f"required spacing = {1 / (n_pts * a_x):.3f} 1/nm")
print(f"N before rounding = {N_real:.1f}; N = {N_need}; with K on mesh {N_K}")
print(f"N if 1 nm is the rms radius = {N_rms}")
print(f"points per inverse radius at N = 110: {110 / (a_x * b_formula):.2f}")
print(f"full width at half maximum of |psi_k|^2 = {2 * half:.3f} 1/nm")
print(f"mesh points across that width at N = {N_need}: {2 * half / dk5:.2f}")
print(f"distance K to M = {KM:.2f} 1/nm")
print(f"envelope weight beyond that distance = {weight_outside(KM):.1e}")
print(f"supercell side N a = {N_need * a_lat:.1f} nm")
print(f"total mesh points = {N_need**2}; points in patch = {count5}")
for n in (1, 2):
    print(f"norm error, n = {n}: direct sum {norm_err[n]:.2e}, "
          f"formula {norm_error_formula(n):.2e}")
print(f"norm error, n = 5: formula {norm_error_formula(5):.1e}")
print(f"reference 1s binding = {E_ref[0]:.4f} eV; rms = {rms_ref[0]:.3f} nm")
print("binding energy on the mesh in eV: q=0 dropped, averaged, lattice sum")
for n, N, e0, e1, e2 in rows:
    print(f"  n = {n}, N = {N:3d}: {e0:.4f}  {e1:.4f}  {e2:.4f}")
print(f"q=0 energy at N = {N_need}: averaged {1e3 * head_average(dk5):.1f} meV,"
      f" lattice sum {1e3 * head_lattice_sum(dk5):.1f} meV")
print(f"errors at N = {N_need}: dropped {1e3 * err_drop:.1f} meV, averaged "
      f"{1e3 * err_avg:.1f} meV, lattice sum {1e3 * err_sum:.1f} meV")
print(f"N for 10 meV error with q=0 dropped, disc estimate = {N_10:.0f}")
print(f"rms radius from the mesh state = {rms_mesh:.3f} nm")
print(f"N from the model 1s rms radius = {N_from_rms(rms_ref[0]):.0f}")
print(f"kappa = 4: 1s binding {E_env[0]:.4f} eV, rms {rms_env[0]:.3f} nm, "
      f"N = {N_from_rms(rms_env[0]):.0f}")
print(f"2s, kappa = 1: binding {E_ref[1]:.4f} eV, rms {rms_ref[1]:.3f} nm, "
      f"N = {N_from_rms(rms_ref[1]):.0f}")
print(f"two-band lattice dispersion: binding {E_lat:.4f} eV, "
      f"rms {rms_lat:.3f} nm, N = {N_from_rms(rms_lat):.0f}")
print("verified")
```

It prints:

```
lattice constant a = 0.316 nm; decay length a_X = 1.00 nm
reduced mass = 0.25 m_e; r0 = 4.0 nm; kappa = 1.0
transport gap = 2.5 eV; patch radius = 6.0 1/nm
C = 1.4400 eV nm; hbar^2/(2 mu) = 0.1524 eV nm^2
reciprocal vector length |b| = 22.959 1/nm
required spacing = 0.200 1/nm
N before rounding = 114.8; N = 115; with K on mesh 117
N if 1 nm is the rms radius = 94
points per inverse radius at N = 110: 4.79
full width at half maximum of |psi_k|^2 = 1.020 1/nm
mesh points across that width at N = 115: 5.11
distance K to M = 6.63 1/nm
envelope weight beyond that distance = 5.0e-04
supercell side N a = 36.3 nm
total mesh points = 13225; points in patch = 3279
norm error, n = 1: direct sum 6.69e-02, formula 6.61e-02
norm error, n = 2: direct sum 1.17e-04, formula 1.18e-04
norm error, n = 5: formula 1.5e-13
reference 1s binding = 0.5700 eV; rms = 1.061 nm
binding energy on the mesh in eV: q=0 dropped, averaged, lattice sum
  n = 1, N =  23: 0.1308  0.5376  0.5736
  n = 2, N =  46: 0.2849  0.5431  0.5702
  n = 3, N =  69: 0.3579  0.5487  0.5697
  n = 5, N = 115: 0.4292  0.5553  0.5695
q=0 energy at N = 115: averaged 126.1 meV, lattice sum 140.3 meV
errors at N = 115: dropped -140.7 meV, averaged -14.7 meV, lattice sum -0.4 meV
N for 10 meV error with q=0 dropped, disc estimate = 1712
rms radius from the mesh state = 1.059 nm
N from the model 1s rms radius = 99
kappa = 4: 1s binding 0.2140 eV, rms 1.345 nm, N = 126
2s, kappa = 1: binding 0.2637 eV, rms 3.302 nm, N = 309
two-band lattice dispersion: binding 0.5866 eV, rms 0.979 nm, N = 92
verified
```
